# Does a negative silicon-29 hyperfine constant mean negative spin density?

## Question

I am modelling a silicon dangling bond, the kind of defect found at Si/SiO₂ interfaces, with the cluster Si(SiH₃)₃. The central silicon has three silicon neighbours and one empty bond direction. An unrestricted Hartree–Fock calculation gives an isotropic $^{29}$Si hyperfine constant of $-495$ MHz on the central atom and $+14$ MHz on each neighbour.

For protons I learned that a positive constant means an excess of spin-up density at the nucleus, and a negative constant an excess of spin-down. By that rule the unpaired electron has negative spin density on the atom with the broken bond and positive density on the neighbours. But the population analysis puts $+1.05$ spins on the central atom and $-0.05$ on each neighbour. Which one is wrong? And could a magnetic resonance experiment settle the sign?

## Answer

The calculation is consistent; the rule has been carried over to a nucleus for which it does not hold. A hyperfine constant measures an interaction between two magnetic moments, so its sign contains the sign of the nuclear moment as well as that of the electron spin density. The proton has a positive nuclear g factor, $g_n=5.5857$. Silicon-29 has a negative one, $g_n=-1.1106$.

A thought experiment separates the two signs. Keep the electron cloud fixed and reverse the magnetic moment of the nucleus relative to its spin. The spin density has not changed, but the interaction energy for given spin directions has changed sign, and so has the hyperfine constant. To see which sign belongs to which density, we need the conventions and the derivation.

### Conventions

I write the spin Hamiltonian as

$$
H=g_e\mu_B\,\mathbf B\cdot\mathbf S-g_n\mu_N\,\mathbf B\cdot\mathbf I+h\,\mathbf S\cdot\mathsf A\cdot\mathbf I ,\qquad g_e=+2.0023 .
$$

The spins are dimensionless and $\mathsf A$ is a frequency. The electron moment is $-g_e\mu_B\mathbf S$, opposite to its spin. The nuclear moment is $g_n\mu_N\mathbf I$, which for $^{29}$Si is also opposite to its spin.

The spin density is $\rho_s=\rho_\uparrow-\rho_\downarrow$, evaluated in the state $M_S=+1/2$, so it integrates to one for $S=1/2$. "Up" refers to the spin, not to the magnetic moment. I neglect spin–orbit coupling, so the spin magnetization simply turns with $\mathbf S$:

$$
\mathbf M(\mathbf r)=-g_e\mu_B\,\mathbf S\,\rho_s(\mathbf r).
$$

### The field at the nucleus

Put the nucleus at the origin and let $\mathbf M=M\hat{\mathbf n}$, with $\hat{\mathbf n}$ a fixed direction. This magnetization is equivalent to the current density $\mathbf J=\nabla\times\mathbf M=\nabla M\times\hat{\mathbf n}$. The vector from a current element at $\mathbf r$ to the nucleus is $-\mathbf r$, so the Biot–Savart law gives

$$
\mathbf B(0)=\frac{\mu_0}{4\pi}\int\frac{\mathbf J\times(-\mathbf r)}{r^3}\,dV .
$$

Now $\mathbf J\times(-\mathbf r)=\mathbf r\times\mathbf J$, and the double vector product is

$$
\mathbf r\times(\nabla M\times\hat{\mathbf n})
=\nabla M\,(\mathbf r\cdot\hat{\mathbf n})-\hat{\mathbf n}\,(\mathbf r\cdot\nabla M).
$$

First take a density that is spherical about the nucleus, so that $\nabla M=M'(r)\,\hat{\mathbf r}$. With $\theta$ the angle between $\mathbf r$ and $\hat{\mathbf n}$, the component along $\hat{\mathbf n}$ is

$$
rM'\cos^2\theta-rM'=-rM'\sin^2\theta .
$$

The components across $\hat{\mathbf n}$ cancel on integrating over the azimuth. In the integral the factor $r$ is multiplied by $r^2$ from the volume element and divided by $r^3$, so all powers of $r$ cancel:

$$
B(0)=\frac{\mu_0}{4\pi}\left[-\int_0^\infty M'\,dr\right]\int\sin^2\theta\,d\Omega
=\frac{\mu_0}{4\pi}\,M(0)\,\frac{8\pi}{3}
=\frac{2}{3}\mu_0M(0).
$$

The bracket equals $M(0)$ because $M$ vanishes at infinity. The field at the nucleus therefore depends on the density at that one point and is parallel to the local magnetization.

### The sign of the energy

The energy of the nuclear moment in this field is

$$
E=-\boldsymbol\mu_n\cdot\mathbf B
=-\left(g_n\mu_N\mathbf I\right)\cdot\frac{2}{3}\mu_0\left(-g_e\mu_B\,\mathbf S\,\rho_s(0)\right).
$$

One minus sign comes from the energy of a dipole in a field, the other from the negative charge of the electron. They cancel. Comparison with $hA_{\rm iso}\,\mathbf S\cdot\mathbf I$ gives

$$
\boxed{\,hA_{\rm iso}=\frac{2}{3}\mu_0\,g_e\mu_B\,g_n\mu_N\,\rho_s(0)\,}
$$

For a general spin $S$, with $\rho_s$ taken in the state $M_S=S$, the density integrates to $2S$, and the right side is divided by $2S$.

Every factor except $g_n$ and $\rho_s(0)$ is positive. The sign of $A_{\rm iso}$ is thus the product of their two signs. For a proton, the constant and the density share a sign. For $^{29}$Si, a negative constant means positive spin density at the nucleus, and a positive constant means negative density.

### Your numbers

With the constants inserted, the formula for $^{29}$Si reads $A_{\rm iso}=-888.7\ \text{MHz}\times\rho_s(0)$, where the density is in electrons per cubic bohr. The cluster has $\rho_s(0)=+0.5568$ at the central nucleus and $-0.0158$ at a neighbour:

$$
-888.7\times0.5568\approx-495\ \text{MHz},\qquad
-888.7\times(-0.0158)\approx+14\ \text{MHz}.
$$

The broken-bond atom has positive density and the neighbours have negative density, as the populations suggested.

The silyl radical, SiH₃, shows both kinds of nucleus in one molecule. With the PBE0 functional the spin density is positive at silicon ($0.554$) and at hydrogen ($0.0043$). The constants are $-492$ MHz for $^{29}$Si and $+19$ MHz for the proton: opposite signs for densities of the same sign. Larger bases raise the proton constant to between $+22$ and $+24$ MHz (the upper end with tight s functions on hydrogen) and change the silicon constant by up to about 4 MHz, or 1%.

The agreement between population and contact density in your cluster is not guaranteed in general. A population collects the spin assigned to a whole atom, and its value depends on how space or the basis is divided among atoms. The contact constant reports one point. A p orbital vanishes at its own nucleus, so an electron in a pure p orbital adds a whole spin to the population and nothing directly to $\rho_s(0)$. What remains there is the small imbalance that the unpaired electron induces in the other electrons, and nothing in the definitions ties its sign to that of the population.

### One component of the tensor is not the contact term

The density around a dangling bond is not spherical. Split it into its spherical average about the nucleus and a remainder. The average gives the contact term. The remainder vanishes at the nucleus, so its field is the sum of ordinary dipole fields:

$$
\mathbf B_{\rm dip}=\frac{\mu_0}{4\pi}\int\frac{3\mathbf r(\mathbf r\cdot\mathbf M)-r^2\mathbf M}{r^5}\,dV .
$$

The energy $-\boldsymbol\mu_n\cdot\mathbf B_{\rm dip}$ contains the same two minus signs, which again cancel. The result is a tensor to be added to $A_{\rm iso}$:

$$
T_{ab}=\frac{\mu_0}{4\pi h}\,g_e\mu_B\,g_n\mu_N\int\rho_s(\mathbf r)\,\frac{3r_ar_b-r^2\delta_{ab}}{r^5}\,dV .
$$

The angular integration is done first near the nucleus, so the spherical average contributes nothing here. The trace is zero because $3r^2-3r^2=0$; hence $A_{\rm iso}$ is one third of the trace of the full tensor.

The cluster has a threefold axis along the dangling bond. The dipolar part along it is $T_\parallel=-153.6$ MHz, and zero trace requires $-T_\parallel/2$ in each perpendicular direction:

$$
A_\parallel=-494.9-153.6\approx-648\ \text{MHz},\qquad
A_\perp=-494.9+76.8\approx-418\ \text{MHz}.
$$

Here all components are negative. Suppose instead that the contact part were $-50$ MHz with the same dipolar part. Then $A_\perp=-50+77=+27$ MHz, although the density at the nucleus would still be positive. The sign rule therefore applies to the isotropic part, not to whichever component was measured.

These formulas can be tested without using them. The Biot–Savart integral was evaluated numerically with the spin currents of the cluster itself, without assuming a spherical density. For electron spin $+1/2$ along the axis it gives $-38.3$ T at the central nucleus: the field opposes the electron spin, because here the contact and dipolar parts both do. Setting $hA_\parallel m_Sm_I=-g_n\mu_Nm_IB$ with $m_S=1/2$ gives $A_\parallel=-2(g_n\mu_N/h)B$. With $g_n\mu_N/h=-8.465$ MHz/T,

$$
A_\parallel=-2\times(-8.465)\times(-38.3)\approx-648\ \text{MHz},
$$

in agreement with the contact and dipolar formulas together.

### Can magnetic resonance show the sign?

Line positions alone cannot, at least for $S=I=1/2$ with the field along the tensor axis. Define $\nu_e=g_e\mu_BB_0/h$ and the signed nuclear frequency $\nu_n=g_n\mu_NB_0/h$. Then

$$
\frac Hh=\nu_eS_z-\nu_nI_z+A_\parallel S_zI_z+A_\perp(S_xI_x+S_yI_y).
$$

Label the states by the signs of $(m_S,m_I)$. The last term equals $\tfrac12A_\perp(S_+I_-+S_-I_+)$, so it couples only $(+-)$ and $(-+)$, with matrix element $A_\perp/2$. Diagonalizing that pair gives the four energies

$$
\begin{aligned}
E_{++}/h&=\tfrac12(\nu_e-\nu_n)+\tfrac14A_\parallel, & E_{+-}/h&=-\tfrac14A_\parallel+\tfrac12R,\\
E_{--}/h&=-\tfrac12(\nu_e-\nu_n)+\tfrac14A_\parallel, & E_{-+}/h&=-\tfrac14A_\parallel-\tfrac12R,
\end{aligned}
$$

with $R=\sqrt{(\nu_e+\nu_n)^2+A_\perp^2}$. The electron resonance lines keep the nuclear label. Subtracting $E_{-+}$ from $E_{++}$, and $E_{--}$ from $E_{+-}$, gives

$$
\nu_{\rm EPR}=\tfrac12(\nu_e-\nu_n+R)\pm\tfrac12A_\parallel .
$$

The radio-frequency (rf) lines flip the nucleus within one electron level. Let $q=\tfrac12(R-\nu_e-\nu_n)\approx A_\perp^2/4\nu_e$, a small shift. Then $E_{-+}-E_{--}$ and $E_{++}-E_{+-}$ give

$$
\nu_{\rm lower}=\left|\nu_n+q+\tfrac12A_\parallel\right|,\qquad
\nu_{\rm upper}=\left|\nu_n+q-\tfrac12A_\parallel\right| ,
$$

where "lower" means $m_S=-1/2$. Reversing the whole tensor changes neither $R$ nor $q$. It exchanges the members of each pair and leaves the set of frequencies unchanged.

What changes is which rf line belongs to which electron level, and cooling can reveal that. Take $B_0=3.4$ T and $T=1.5$ K, for which $\nu_e=95.28$ GHz and $\nu_n=-28.78$ MHz. The populations of the upper and lower electron levels are in the ratio $e^{-h\nu_e/k_BT}=0.047$. For your cluster, without the shift $q$ of $0.46$ MHz,

$$
\nu_{\rm lower}\approx|-28.8-324.2|=353\ \text{MHz},\qquad
\nu_{\rm upper}\approx|-28.8+324.2|=295\ \text{MHz}.
$$

The well-populated level has the higher line. In that level the electron moment points along the applied field. Positive density makes the contact field at the nucleus parallel to that moment, and in this cluster the dipolar field along the axis has the same direction. The hyperfine and applied fields therefore add: $38.3+3.4=41.7$ T. In the upper level they oppose each other. This picture does not involve the sign of $g_n$: the experiment shows the direction of the total hyperfine field relative to the electron moment.

The strengths follow from the same model. The absorbed rf power is proportional to the line frequency, the population difference and the squared transition moment. Because $h\nu\ll k_BT$ for the rf lines, the population difference brings another factor of frequency. The transition moment contains an electron contribution: $A_\perp$ mixes $(+-)$ and $(-+)$ with amplitude about $A_\perp/2\nu_e$, and the rf field acts on the large electron moment with weight $\nu_e$. To leading order the moments are proportional to $|\nu_n+A_\perp/2|=238$ MHz in the lower level and $|\nu_n-A_\perp/2|=180$ MHz in the upper one. The power ratio, lower to upper, is

$$
\frac{1}{0.0474}\left(\frac{353}{296}\right)^2\left(\frac{238}{180}\right)^2\approx52 .
$$

If the tensor is reversed with everything else held fixed, the last two factors are inverted and the ratio is about $8.5$. The lower level still dominates, but its line is now the one near 296 MHz. Diagonalization for all four sign combinations of $\mathsf A$ and $g_n$, at these magnitudes, field and temperature, confirmed the rule: the stronger line is the higher one when $A_\parallel/g_n>0$.

This holds for weak rf absorption in thermal equilibrium, in a cold sample, with $A_\parallel$ and $A_\perp$ of the same sign and both several times larger than $2|\nu_n|\approx58$ MHz, and with $|A_\perp|$ well below $2\sqrt{\nu_e|\nu_n|}\approx3.3$ GHz, so that the shift $q$ stays smaller than $|\nu_n|$. At 10 K the higher line is the stronger one for either sign of the tensor, so the comparison no longer decides. Even at 1.5 K the rule can fail if the frequency or the moment of the lower-level line nearly vanishes, which happens when $A_\parallel$ or $A_\perp$ is close to $-2\nu_n=+58$ MHz. A positive tensor with the proportions of this one breaks the rule for $A_\parallel$ between about 26 and 203 MHz. A negative $A_\parallel$ combined with $A_\perp$ near $+58$ MHz can break it too. In pulsed double resonance the intensities also depend on the pulse sequence and on relaxation. Within these limits the observation gives the sign of $A_\parallel/g_n$; the dipolar part must be known before it becomes a statement about $\rho_s(0)$.

### How far to trust the cluster

The nearest real counterpart is the $P_b$ centre at the (111)Si/SiO₂ interface, a silicon atom bonded to three others. Its isotropic splitting is roughly 11 mT in magnitude, against 17.7 mT for the cluster, so the model value is well above the typical one. Part of the excess may come from Hartree–Fock: in silyl, going to PBE0 lowers the contact density by about 20% relative to Hartree–Fock. If the same fraction applied to the cluster, its splitting would fall to about 14 mT. The rest I cannot assign from these calculations; the unrelaxed geometry and the missing crystal and oxide are candidates. Smaller effects are the basis on the neighbours (enlarging it on all three lowers the central density by about 6% and moves the constant from $-495$ to $-464$ MHz), a tighter s function, which changes the silyl density by 0.8%, and relativity, which to leading order raises the contact term of a weakly bound s electron at a point nucleus by about $\tfrac{11}{6}(Z\alpha)^2$, or 2%. None of these estimated changes comes near to reversing the sign at the central atom.

The neighbours deserve more caution. Their density is small, their basis is modest, and Hartree–Fock tends to exaggerate spin polarization. In silyl the small density at hydrogen is what remains when a positive part from the unpaired orbital is partly cancelled by a negative part from spin polarization. PBE0 raises the first and weakens the second, so the total is about 2.5 times larger than with Hartree–Fock in the basis used here, and 1.6 to 1.8 times larger in bigger ones. In the cluster, a larger basis on one neighbour lowers its constant from $+14$ to about $+11.5$ MHz, while a larger basis on all three gives about $+16$ MHz. With PBE0 the neighbour constants shrink to about 2 MHz or less in magnitude, and their sign then depends on the basis. Your $+14$ MHz correctly reports negative density in this calculation, but it does not establish the sign in a real defect.

When you read a measured value, first find out whether its sign was determined or only its magnitude quoted. Then take the isotropic part and divide by the signed $g_n$. In SiC this matters within a single defect: $^{13}$C has a positive nuclear g factor, so equal positive densities at a carbon and a silicon nucleus give constants of opposite sign. The main computed values are in the numerical output below.

## Computed values

```
Electron g factor (positive convention): 2.0023
Silicon-29 nuclear g factor (input): -1.1106
Proton g factor: 5.5857
A_iso per unit density, 29Si: -888.7 MHz bohr^3
A_iso per unit density, 1H: 4469.9 MHz bohr^3
-- Cluster Si(SiH3)3, UHF --
Si-Si and Si-H bond lengths: 2.35, 1.48 angstrom
Number of basis functions: 98
<S^2> (pure doublet 0.75): 0.7588
Spin population, central Si (Mulliken): 1.048
Spin population, one neighbour Si (Mulliken): -0.049
Spin density at central nucleus: 0.5568 bohr^-3
Same from Laplacian of 1/r: 0.5568 bohr^-3
A_iso central 29Si: -494.9 MHz = -17.66 mT
Dipolar part along dangling bond: -153.6 MHz
A_par from contact + dipolar formulas: -648.4 MHz
A_par from Biot-Savart quadrature: -648.4 MHz
A_perp: -418.1 MHz
Field at nucleus for S along +axis: -38.29 T
Spin density at neighbour Si nucleus: -0.01581 bohr^-3
A_iso neighbour 29Si: 14.05 MHz
-- Silyl radical SiH3 --
Density at Si, UHF: 0.6876 bohr^-3
Density at Si, PBE0: 0.5538 bohr^-3
A_iso 29Si, UHF: -611.1 MHz
A_iso 29Si, PBE0: -492.2 MHz
Change UHF to PBE0: -19.5 %
Change from one tighter s function: 0.78 %
Density at H, UHF: 0.00175 bohr^-3
Density at H, PBE0: 0.00429 bohr^-3
A_iso 1H, UHF: 7.8 MHz
A_iso 1H, PBE0: 19.2 MHz
Relativistic scale (Z alpha)^2 for Si: 1.0 %
-- Resonance, field along the dangling bond --
Field and temperature: 3.4 T, 1.5 K
Electron frequency: 95.28 GHz
Signed 29Si Larmor frequency: -28.78 MHz
EPR lines, computed A: 94961.07, 95609.52 MHz
EPR lines, reversed A: 94961.07, 95609.52 MHz
Computed A, rf line of lower manifold: 352.55 MHz
Computed A, rf line of upper manifold: 295.90 MHz
Reversed A, rf line of lower manifold: 295.90 MHz
Reversed A, rf line of upper manifold: 352.55 MHz
First-order rf lines: 353.01, 295.44 MHz
Second-order shift scale: 0.459 MHz
Population ratio upper/lower manifold: 0.0474
rf power ratio lower/upper, computed A: 52.1
rf power ratio lower/upper, reversed A: 8.5
```
